# Classical energies of triangular and square Wigner lattices by Ewald summation

## Problem

Point electrons of charge $-e$ rest on a planar lattice with $n$ electrons per unit area. A rigid, uniform background of charge density $+en$ lies in the same plane. Gaussian units are used, with $\mathrm{Ry}=e^2/(2a_B)$ and $\pi n(r_sa_B)^2=1$. Kinetic energy is left out.

(a) Express the energy per electron through the potential at one lattice site.

(b) Turn that potential into two rapidly convergent sums.

(c) Show that for a suitable splitting parameter the two sums are equal.

(d) Evaluate the energy of the triangular and the square lattice at the same density, in rydberg, as a function of $r_s$. Which is lower, and by how much?

## Hints

1. Pair each electron with the background in its own cell. What is the average potential of such a neutral, inversion-symmetric cell?
2. Write $1/r=\mathrm{erfc}(\alpha r)/r+\mathrm{erf}(\alpha r)/r$. Sum the first part over sites and the second over reciprocal vectors.
3. Rotate a planar lattice by $90^\circ$ and compare it with its reciprocal lattice.

## Solution

### (a) Energy and site potential

The total energy contains electron–electron, electron–background and background–background terms:

$$\frac{U}{e^2}=\frac12\sum_{i\ne j}\frac1{|\mathbf R_i-\mathbf R_j|}-n\sum_i\int\frac{d^2r}{|\mathbf r-\mathbf R_i|}+\frac{n^2}{2}\iint\frac{d^2r\,d^2r'}{|\mathbf r-\mathbf r'|}.$$

Define

$$\varphi(\mathbf r)=\sum_{\mathbf R}\frac1{|\mathbf r-\mathbf R|}-n\int\frac{d^2r'}{|\mathbf r-\mathbf r'|},\qquad \Phi=\lim_{r\to0}\left[\varphi(\mathbf r)-\frac1r\right].$$

Half of the electron–background term goes with the electrons and half with the background. Since a cell has area $1/n$, the energy per electron is

$$E=\frac{e^2}{2}\left(\Phi-\langle\varphi\rangle\right),$$

where $\langle\varphi\rangle$ is the cell average.

To find this average, let $\sigma(\mathbf r)=\delta(\mathbf r)-n$ inside a cell centred on its electron, and zero outside. Its Fourier transform is

$$\tilde\sigma(\mathbf q)=1-n\int_{\rm cell}e^{-i\mathbf q\cdot\mathbf r}d^2r=\frac n2\int_{\rm cell}(\mathbf q\cdot\mathbf r)^2d^2r+O(q^4).$$

The constant cancels by neutrality and the odd terms by inversion symmetry. In the plane $1/r$ has the transform $2\pi/q$, so

$$\langle\varphi\rangle=n\lim_{q\to0}\frac{2\pi}{q}\tilde\sigma(\mathbf q)=0 .$$

The potential of one cell falls as $1/r^3$ in the plane, so the sum over cells converges absolutely. Hence

$$E=\frac{e^2}{2}\Phi .$$

### (b) Ewald's splitting

Call the smooth part $F(r)=\mathrm{erf}(\alpha r)/r$. Substituting $s=rt$ in the definition of erf gives

$$F(r)=\frac2{\sqrt\pi}\int_0^\alpha e^{-r^2t^2}dt .$$

The planar transform of $e^{-r^2t^2}$ is $(\pi/t^2)e^{-q^2/4t^2}$. With $w=q/(2t)$, so that $dt/t^2=-(2/q)\,dw$,

$$\tilde F(q)=2\sqrt\pi\int_0^\alpha\frac{e^{-q^2/4t^2}}{t^2}dt=\frac{4\sqrt\pi}{q}\int_{q/2\alpha}^{\infty}e^{-w^2}dw=\frac{2\pi}{q}\,\mathrm{erfc}\!\left(\frac q{2\alpha}\right).$$

Poisson summation over the neutral cells gives the smooth potential $n\sum_{\mathbf G}\tilde F(G)\tilde\sigma(\mathbf G)e^{i\mathbf G\cdot\mathbf r}$. For $\mathbf G\ne0$ the background integral over a cell vanishes and $\tilde\sigma=1$. The $\mathbf G=0$ term vanishes by the limit found in (a).

At the site $\mathbf r=0$ this sum still contains the electron's own smooth potential, $F(0)=2\alpha/\sqrt\pi$, which must be subtracted.

The short-range part is a sum over the other sites, less its background:

$$n\int\frac{\mathrm{erfc}(\alpha r)}r d^2r=2\pi n\int_0^\infty\mathrm{erfc}(\alpha r)\,dr=\frac{2\sqrt\pi\,n}{\alpha},$$

because integration by parts gives $\int_0^\infty\mathrm{erfc}(x)dx=1/\sqrt\pi$. Collecting terms, with primes excluding the origin,

$$\Phi=\sum_{\mathbf R}{}'\frac{\mathrm{erfc}(\alpha R)}R+2\pi n\sum_{\mathbf G}{}'\frac{\mathrm{erfc}(G/2\alpha)}G-\frac{2\alpha}{\sqrt\pi}-\frac{2\sqrt\pi\,n}{\alpha}.$$

The parameter $\alpha$ divides the work between the sums and cannot affect their total. Evaluating this formula at $\alpha/\sqrt{\pi n}=0.7,\,1,\,1.4$ gave values agreeing to within $2\times10^{-10}\sqrt n$ for both lattices.

### (c) Two equal sums

Let $\mathcal R$ rotate a vector by $-90^\circ$, so $\mathcal R(x,y)=(y,-x)$. Label the primitive vectors so that $a_{1x}a_{2y}-a_{1y}a_{2x}=1/n$. Then

$$\mathbf b_1=2\pi n\,\mathcal R\mathbf a_2,\qquad \mathbf b_2=-2\pi n\,\mathcal R\mathbf a_1$$

satisfy $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$. A reciprocal vector is therefore

$$h\mathbf b_1+k\mathbf b_2=2\pi n\,\mathcal R(h\mathbf a_2-k\mathbf a_1).$$

Each $\mathbf G$ corresponds to one lattice vector $\mathbf R$ with $G=2\pi nR$.

Choose $\alpha=\sqrt{\pi n}$. Then $G/2\alpha=\alpha R$ and $2\pi n/G=1/R$, so the sums agree term by term. Each subtracted constant becomes $2\sqrt n$. With $x=\sqrt n\,R$,

$$\Phi=\sqrt n\,(-4+2S),\qquad S=\sum_{x\ne0}\frac{\mathrm{erfc}(\sqrt\pi\,x)}x .$$

Now $e^2=2a_B\,\mathrm{Ry}$ and $\sqrt n\,a_B=1/(\sqrt\pi\,r_s)$, giving

$$\frac{E}{\mathrm{Ry}}=a_B\Phi=-\frac{2}{\sqrt\pi}\,\frac{2-S}{r_s}.$$

### (d) Numbers

For the triangular lattice, the cell area $\sqrt3a^2/2=1/n$ gives a nearest-neighbour distance $x_1=\sqrt{2/\sqrt3}=1.07457$. For the square lattice $x_1=1$. The first three shells contribute:

| Lattice | Sites | $x$ | Part of $S$ |
|---|---:|---:|---:|
| Triangular | 6 | 1.07457 | $3.947\times10^{-2}$ |
| | 6 | 1.86121 | $9.931\times10^{-6}$ |
| | 6 | 2.14914 | $1.999\times10^{-7}$ |
| Square | 4 | 1.00000 | $4.876\times10^{-2}$ |
| | 4 | 1.41421 | $1.111\times10^{-3}$ |
| | 4 | 2.00000 | $1.070\times10^{-6}$ |

The full sums are $S_\triangle=0.039484$ and $S_\square=0.049868$. Since $2/\sqrt\pi=1.128379$,

$$E_\triangle=-\frac{1.128379(2-0.039484)}{r_s}\,\mathrm{Ry}=-\frac{2.2122}{r_s}\,\mathrm{Ry},$$

$$E_\square=-\frac{1.128379(2-0.049868)}{r_s}\,\mathrm{Ry}=-\frac{2.2005}{r_s}\,\mathrm{Ry}.$$

The triangular lattice is lower by $0.0117/r_s$ Ry, or 0.53% of its own energy. The constant $-4$ is common to both lattices, so the difference lies in $S$. With the chosen $\alpha$, the nearest shells account for about 89% of it: the triangular lattice has more nearest neighbours, but they are 7.5% farther away, and the rapid fall of erfc outweighs their number. This describes the sum at one $\alpha$, not a physical cause: at $\alpha=0.7\sqrt{\pi n}$ or $1.4\sqrt{\pi n}$, the nearest shells of the two sums together favour the square lattice, although the total difference is unchanged.

Two calculations without the Ewald formula support these values. A site sum minus background, both damped by $e^{-\epsilon^2r^2}$ and extrapolated from $\epsilon/\sqrt n=0.1$ and $0.05$, gives $\Phi/\sqrt n=-3.921032$ and $-3.900265$. The Ewald values are the same to these digits.

The second calculation tests part (a) as well. It takes the full Coulomb energy of finite neutral clusters of $N\times N$ cells, with $N=10,20,40,80$. Removing edge terms by solving for the coefficients of $N^2,N,1,1/N$ gives bulk energies $-1.960516$ and $-1.950132$ in units of $e^2\sqrt n$, equal to $\Phi/2$ to these digits.

## Variation 1: is the square lattice a local minimum?

**Question.** Deform each lattice at fixed density. Does its energy rise?

**Solution.** Apply a simple shear $x\to x+\gamma y$, or a stretch $x\to e^sx,\ y\to e^{-s}y$. Both preserve area. Second differences of the Ewald energy, in units of $e^2\sqrt n$, are:

| Lattice | $d^2E/d\gamma^2$ | $d^2E/ds^2$ |
|---|---:|---:|
| Triangular | 0.245 | 0.980 |
| Square | −0.146 | 2.54 |

The square lattice is a saddle: this stretch raises its energy, but this shear lowers it. Among 231 sampled lattice shapes, including rectangular, rhombic and oblique ones, the triangular lattice was lowest. This is a finite scan, not a proof for all arrangements.

The same instability appears in the vibrations. Expanding the pair energy to second order in displacements gives the force-constant matrix

$$K_{ij}(\mathbf q)=e^2\sum_{\mathbf R}{}'\left[1-\cos(\mathbf q\cdot\mathbf R)\right]\partial_i\partial_j\frac1R,$$

with $m\omega^2$ as its eigenvalues. The uniform background adds no restoring force. A transverse wave $u_x=u_0\cos(qy)$ has mean squared shear $q^2u_0^2/2$ and mean squared displacement $u_0^2/2$. Equating the two expressions for its elastic energy gives, at long wavelength,

$$m\omega^2=q^2\frac{d^2E}{d\gamma^2}.$$

At $q=0.02\sqrt n$, $m\omega^2/q^2$ from $K$ is $-0.146$ for the square lattice and $0.245$ for the triangular one, in agreement with the table. A negative $\omega^2$ means exponential growth, so the classical square lattice is unstable even though its static energy is only 0.53% higher.

## Variation 2: how large is the difference in a real sheet?

**Question.** Take rough typical values for electrons in monolayer MoSe$_2$ between hexagonal boron nitride layers: $n=10^{11}\ \mathrm{cm^{-2}}$, $m^*=0.7m_e$, dielectric constant $\kappa=4.5$ and $T=0.1$ K. Compare the lattice energy difference with the neglected effects.

**Solution.** Replacing $e^2$ by $e^2/\kappa$ and $m_e$ by $m^*$ gives $a_B^*=0.3402$ nm and $\mathrm{Ry}^*=470.3$ meV. With $\sqrt n=0.03162\ \mathrm{nm^{-1}}$,

$$r_s=\frac1{\sqrt\pi(0.03162)(0.3402)}=52.4,$$

$$E_\triangle=-2.2122\,\frac{470.3}{52.45}\ \mathrm{meV}=-19.8\ \mathrm{meV}.$$

The square lattice lies 0.105 meV higher, equivalent to 1.2 K. The triangular spacing is 34 nm.

Zero-point motion is the first quantum correction. Let $\lambda$ denote an eigenvalue of $K$ in units of $e^2n^{3/2}$. In the unscreened units, $\hbar^2/m=e^2a_B$, hence

$$\hbar\omega=e^2a_B^{1/2}n^{3/4}\sqrt\lambda=2\,\mathrm{Ry}\,\pi^{-3/4}r_s^{-3/2}\sqrt\lambda .$$

Summing $\hbar\omega/2$ over both branches and averaging over the Brillouin zone gives $1.627/r_s^{3/2}$ Ry for the triangular lattice. The same formula holds with the effective units, and here it yields 2.0 meV. This is about 10% of the static binding and 19 times the lattice difference. The unstable square lattice has no corresponding harmonic zero-point energy, so the static difference alone does not describe a contest between two quantum crystals.

The other estimates are:

- **Temperature:** $k_BT=0.0086$ meV, well below the difference.
- **Layer polarizability:** with a rough polarizability length of 5 nm, divided by $\kappa$, the difference falls by 0.0009 meV, or 0.8%.
- **Metal gate:** at 30 nm, image charges reduce the difference by 0.00006 meV. The lattice-dependent image terms carry factors $e^{-2Gd}$, where $d$ is the gate distance, so this figure is very sensitive to $d$: a gate at 10 nm would reduce the difference by 0.03 meV, about 30% of it. The figure also assumes isotropic screening. With in-plane and out-of-plane dielectric constants of 6.9 and 3.5, the effective distance grows and the reduction at 30 nm is about a hundred times smaller.
- **Charged impurity:** one elementary charge 30 nm from the sheet, screened only by $\kappa$, changes an electron's potential energy by 3.6 meV between the nearest point of the sheet and a point one lattice spacing away. This is about 34 times the difference. The estimate treats the surroundings as isotropic, which boron nitride is not. With in-plane and out-of-plane dielectric constants of, say, 6.9 and 3.5, the change would be about 1.5 meV.

The model assumes a clean layer. Of the energies in this list, that of a charged impurity at the assumed distance is the largest. It is the bare potential change for one electron moved alone, without the compensating potential of the other electrons and the background, so it does not by itself show that the local arrangement changes. These figures describe the model with rough parameters and are not measurements of MoSe$_2$. Further digits are in the numerical output below.

## Computed results

```
triangular: lattice sum S = 0.03948421
  shell x = 1.07457, sites 6, part of S = 3.947e-02
  shell x = 1.86121, sites 6, part of S = 9.931e-06
  shell x = 2.14914, sites 6, part of S = 1.999e-07
  Phi/sqrt(n): Ewald -3.92103158, direct -3.92103192, zeta -3.92103158
  E/(e^2 sqrt(n)): Ewald -1.96051579, clusters -1.96051579
  E*rs = -2.212205 Ry
square: lattice sum S = 0.04986754
  shell x = 1.00000, sites 4, part of S = 4.876e-02
  shell x = 1.41421, sites 4, part of S = 1.111e-03
  shell x = 2.00000, sites 4, part of S = 1.070e-06
  Phi/sqrt(n): Ewald -3.90026492, direct -3.90026529, zeta -3.90026492
  E/(e^2 sqrt(n)): Ewald -1.95013246, clusters -1.95013246
  E*rs = -2.200489 Ry
gap*rs (square - triangular) = 0.011716 Ry
gap / |triangular energy| = 0.530 %
shape scan: 231 lattices, lowest at (0.5000, 0.8660)
triangular: d2E/dshear2 = 0.24501, phonon 0.24506, d2E/dstretch2 = 0.98024 e^2 sqrt(n)
square: d2E/dshear2 = -0.14624, phonon -0.14628, d2E/dstretch2 = 2.53552 e^2 sqrt(n)
triangular mean trace = 8.89276, sum 1/R^3 = 8.89275 n^(3/2)
lowest eigenvalue: triangular 0.00121, square -0.54897 e^2 n^(3/2)
triangular zero-point*rs^1.5 = 1.62738 Ry, mesh shift 24->48 -4.1e-05 Ry
example: n = 1.0e+11 cm^-2, m* = 0.7 m_e, kappa = 4.5, T = 0.1 K
effective Bohr radius = 0.3402 nm, effective Ry = 470.32 meV
triangular spacing = 33.98 nm, rs = 52.45
triangular energy = -19.8385 meV per electron
square energy = -19.7335 meV per electron
gap = 0.1051 meV = 1.219 K
triangular zero-point energy = 2.015 meV
thermal energy kT = 0.00862 meV
classical coupling e^2 sqrt(pi n)/(kappa kT) = 2081
free-sheet Fermi energy (degeneracy 2) = 0.342 meV
polarizability length r0 = 5.0 nm, r0/kappa = 1.111 nm
gap change by layer polarizability = -8.55e-04 meV
gap change by gate at 30 nm = -5.80e-05 meV
impurity at 30 nm: variation over one spacing = 3.61 meV
```
